# Unitarity and the one-encounter weak-localization correction in chaotic cavities: a program that tests the result

```python
"""
Weak localization in a chaotic cavity with N1 + N2 = N open channels.
Result under test (time-reversal symmetry, N >> 1, short Ehrenfest time):
  diagonal pairs:  T = N1 N2/N,  R = N1^2/N + N1/N,  so R + T = N1 + N1/N
  one-encounter pairs add -N1 N2/N^2 to T and -N1^2/N^2 to R,
  which restores R + T = N1 and agrees with the circular orthogonal ensemble
  (COE), T = N1 N2/(N+1), at order N^0.
Symbols: T_H Heisenberg time, kappa = N/T_H escape rate, lambda Lyapunov
exponent, s and u stable and unstable separations inside an encounter,
c their classical cut-off, S action, K kick strength of the standard map.
"""
import math
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import gamma

rng = np.random.default_rng(20)

# ---------- algebra: sum of pair contributions against the COE expansion ----
n1, n2, th, t, eps = sp.symbols("n1 n2 T_H t epsilon", positive=True)
kap = sp.symbols("kappa", positive=True)
link = sp.integrate(sp.exp(-kap * t), (t, 0, sp.oo))
ntot = n1 + n2
per_pair_diag = (link / th).subs(kap, ntot / th)
per_pair_loop = (link**3 / th * (-kap / th)).subs(kap, ntot / th)
T_diag, T_loop = n1 * n2 * per_pair_diag, n1 * n2 * per_pair_loop
R_diag = (n1**2 + n1) * per_pair_diag
R_loop = n1**2 * per_pair_loop
excess = sp.simplify(T_diag + R_diag - n1)
assert sp.simplify(excess - n1 / ntot) == 0
assert sp.simplify(excess + T_loop + R_loop) == 0
scaled = {n1: n1 / eps, n2: n2 / eps}
for exact, diag, loop in (
        (n1 * n2 / (ntot + 1), n1 * n2 / ntot, T_loop),
        (n1 * (n1 + 1) / (ntot + 1), n1**2 / ntot, R_loop + n1 / ntot)):
    rest = sp.together((exact - diag).subs(scaled, simultaneous=True))
    order_zero = sp.limit(sp.cancel(rest), eps, 0)
    assert sp.simplify(order_zero - loop) == 0

# ---------- real partner orbits of the standard map -------------------------
K = 20.0


def solve_orbit(symbols):
    """Stationary-action orbit with fixed ends, one site per potential well."""
    q = np.array(symbols, float)
    m = len(q) - 2
    for _ in range(40):
        mid = q[1:-1]
        residual = (q[2:] - 2 * mid + q[:-2]
                    - K / (2 * np.pi) * np.sin(2 * np.pi * mid))
        jac = (np.diag(-2 - K * np.cos(2 * np.pi * mid))
               + np.eye(m, k=1) + np.eye(m, k=-1))
        q[1:-1] -= np.linalg.solve(jac, residual)
    assert np.max(np.abs(residual)) < 1e-12
    return q


def action_terms(q):
    kinetic = 0.5 * np.diff(q)**2
    potential = K / (4 * np.pi**2) * (1 - np.cos(2 * np.pi * q))
    return list(kinetic) + list(potential[1:-1])


def wedge(a, b):
    return a[0] * b[1] - a[1] * b[0]


def partner_test(enc):
    """Action difference of the pair: direct, and from separations s, u."""
    enter, leave = [0, 1, 1, 0, 0, 1], [0, 1, 1, 0, 1, 0]
    loop = [1, 0, 0, 1, 1, 0, 1, 0, 0]
    back = enc[::-1]
    q = solve_orbit(enter + enc + loop + back + leave)
    qp = solve_orbit(enter + enc + loop[::-1] + back + leave)
    direct = math.fsum(action_terms(q) + [-x for x in action_terms(qp)])
    n = len(enc)
    i = len(enter) + n // 2
    j = len(enter) + n + len(loop) + n // 2
    p_i, p_j = (q[i + 1] - q[i - 1]) / 2, (q[j + 1] - q[j - 1]) / 2
    delta = (q[j] - q[i], -p_j - p_i)
    stretch = 2 + K * np.cos(2 * np.pi * q)
    f = np.zeros(len(q))
    f[1] = 1
    for k in range(1, len(q) - 1):
        f[k + 1] = stretch[k] * f[k] - f[k - 1]
    b = np.zeros(len(q))
    b[-2] = 1
    for k in range(len(q) - 2, 0, -1):
        b[k - 1] = stretch[k] * b[k] - b[k + 1]
    e_u = (f[i], (f[i + 1] - f[i - 1]) / 2)
    e_s = (b[i], (b[i + 1] - b[i - 1]) / 2)
    s = wedge(delta, e_u) / wedge(e_s, e_u)
    u = wedge(e_s, delta) / wedge(e_s, e_u)
    return direct, s * u * wedge(e_u, e_s)


dS_direct, dS_su = partner_test([0, 1, 1, 0, 1])
assert abs(dS_direct / dS_su - 1) < 1e-2      # cubic terms in s, u remain
dS3, dS5 = partner_test([0] * 3)[0], partner_test([0] * 5)[0]
rate_from_action = math.log(abs(dS3 / dS5)) / 2
rate_fixed_point = math.acosh(1 + K / 2)
assert abs(rate_from_action / rate_fixed_point - 1) < 1e-2

# ---------- encounter integral, z = kappa/lambda, X = c^2/hbar --------------


def one_dim(X, z):
    return quad(lambda x: x**z, 0, 1, weight="cos", wvar=X,
                epsabs=1e-11, limit=200)[0]


nodes, weights = np.polynomial.legendre.leggauss(400)
nodes, weights = (nodes + 1) / 2, weights / 2
ab = np.outer(nodes, nodes)
two_dim = weights @ (np.cos(20 * ab) * ab**0.1 / -np.log(ab)) @ weights
assert abs(two_dim - one_dim(20.0, 0.1)) < 2e-4
z_enc, X_enc = 0.02, 1000.0
X_window = X_enc + 2 * np.pi * np.arange(16) / 16
enc_num = np.mean([X * one_dim(X, z_enc) for X in X_window])
enc_full = -np.mean(gamma(1 + z_enc) * np.sin(np.pi * z_enc / 2)
                    * X_window**-z_enc)
enc_limit = -np.pi / 2 * z_enc * np.mean(X_window**-z_enc)
assert abs(enc_num / enc_full - 1) < 5e-3
assert abs(enc_num / enc_limit - 1) < 2e-2    # corrections of order z

# ---------- COE sampling, and dephasing by a voltage probe ------------------


def sample_coe(size, count):
    g = (rng.normal(size=(count, size, size))
         + 1j * rng.normal(size=(count, size, size)))
    u, r = np.linalg.qr(g)
    d = np.diagonal(r, axis1=1, axis2=2)
    u = u * (d / np.abs(d))[:, None, :]
    return np.swapaxes(u, 1, 2) @ u


m1, m2 = 3, 5
mt = m1 + m2
prob = np.abs(sample_coe(mt, 20000))**2
T_coe = prob[:, m1:, :m1].sum(axis=(1, 2)).mean()
assert abs(T_coe - m1 * m2 / (mt + 1)) < 0.015
side, probe = 8, 16
prob = np.abs(sample_coe(2 * side + probe, 4000))**2
T21 = prob[:, side:2 * side, :side].sum(axis=(1, 2))
Tp1 = prob[:, 2 * side:, :side].sum(axis=(1, 2))
Tp2 = prob[:, 2 * side:, side:2 * side].sum(axis=(1, 2))
dT_probe = np.mean(T21 + Tp1 * Tp2 / (Tp1 + Tp2)) - side / 2
dT_probe_pred = -side**2 / (2 * side * (2 * side + probe))
assert abs(dT_probe - dT_probe_pred) < 0.03   # next order in 1/N remains

# ---------- quantum kicked cavity with and without time reversal ------------
M = 80
site = np.arange(M)
free = np.exp(1j * np.pi * (site[:, None] - site)**2 / M) / np.sqrt(M)
lead = np.r_[0:m1, M // 2:M // 2 + m2]
inside = np.setdiff1d(site, lead)


def kick_phase():
    strength = rng.uniform(8, 12)
    a, b = rng.uniform(0, 2 * np.pi, 2)
    x = 2 * np.pi * site / M
    return M * strength / (2 * np.pi) * (np.cos(x + a)
                                         + 0.5 * np.cos(2 * x + b))


def kicked_cavity(reversible, count):
    """Three kicks per period; equal inner kicks make the cycle reversible."""
    total = np.zeros((mt, mt))
    for _ in range(count):
        ph1, ph2, ph3 = kick_phase(), kick_phase(), kick_phase()
        if reversible:
            ph3 = ph2
        half = np.exp(0.5j * ph1)
        F = ((free * np.exp(1j * ph2)) @ free * np.exp(1j * ph3)) @ free
        F = half[:, None] * F * half * np.exp(2j * np.pi * rng.random())
        inner = np.eye(M - mt) - F[np.ix_(inside, inside)]
        S = F[np.ix_(lead, lead)] + F[np.ix_(lead, inside)] @ np.linalg.solve(
            inner, F[np.ix_(inside, lead)])
        total += np.abs(S)**2
    assert np.allclose(S.conj().T @ S, np.eye(mt), atol=1e-8)
    mean = total / count
    diag = np.trace(mean) / mt
    off = (mean.sum() - np.trace(mean)) / (mt * (mt - 1))
    return mean[m1:, :m1].sum(), diag / off


T_rev, ratio_rev = kicked_cavity(True, 1600)
T_brk, ratio_brk = kicked_cavity(False, 1600)
dT_map = T_rev - T_brk
dT_map_pred = m1 * m2 / (mt + 1) - m1 * m2 / mt
assert abs(T_brk - m1 * m2 / mt) < 0.05       # sampling error near 0.006
assert abs(dT_map - dT_map_pred) < 0.06       # sampling error near 0.01
assert abs(ratio_rev - 2) < 0.2 and abs(ratio_brk - 1) < 0.1

# ---------- GaAs dot: inputs (rough typical values) -------------------------
density = 3e15            # electrons per m^2
mass = 0.067 * const.m_e
radius = 0.4e-6           # cap radius = half length of straight side, m
N1 = N2 = 4
temperature = 0.1         # K
tau_phi = 1e-9            # s
mobility = 100.0          # m^2/(V s)
l_so = 5e-6               # m
N = N1 + N2
kF = math.sqrt(2 * math.pi * density)
vF = const.hbar * kF / mass
area = (math.pi + 4) * radius**2
width = N1 * math.pi / kF
T_H = mass * area / const.hbar
tau_D = T_H / N

# ---------- classical rays in the open stadium (unit radius and speed) ------


def next_bounce(x, y, vx, vy):
    """Fly to the wall and reflect; unit vectors are rescaled every time,
    because a speed error would otherwise grow at each curved wall."""
    up = np.sign(vy)
    t_flat = (up - y) / vy
    x_flat = x + vx * t_flat
    flat = np.abs(x_flat) <= 1
    cx = np.where(x_flat > 0, 1.0, -1.0)
    b = (x - cx) * vx + y * vy
    c = (x - cx)**2 + y**2 - 1
    time = np.where(flat, t_flat, -b + np.sqrt(np.maximum(b * b - c, 0)))
    x, y = x + vx * time, y + vy * time
    nx, ny = np.where(flat, 0.0, x - cx), np.where(flat, up, y)
    length = np.hypot(nx, ny)
    nx, ny = nx / length, ny / length
    dot = vx * nx + vy * ny
    vx, vy = vx - 2 * dot * nx, vy - 2 * dot * ny
    speed = np.hypot(vx, vy)
    return x, y, vx / speed, vy / speed, time, flat


w = width / radius
centres = np.array([-0.55, 0.35])
rays = 20000
start = np.arange(rays) % 2
x = centres[start] + w * (rng.random(rays) - 0.5)
y = np.ones(rays)
vx = rng.uniform(-1, 1, rays)
vy = -np.sqrt(1 - vx**2)
state0 = (x, y, vx, vy)
clock = np.zeros(rays)
dwell, crossed = [], 0
for _ in range(5000):
    x, y, vx, vy, dt, flat = next_bounce(x, y, vx, vy)
    clock = clock + dt
    hit = [flat & (y > 0) & (np.abs(x - c) < w / 2) for c in centres]
    gone = hit[0] | hit[1]
    crossed += np.sum(hit[0] & (start == 1)) + np.sum(hit[1] & (start == 0))
    dwell.extend(clock[gone])
    keep = ~gone
    x, y, vx, vy = x[keep], y[keep], vx[keep], vy[keep]
    clock, start = clock[keep], start[keep]
    if len(x) == 0:
        break
dwell = np.concatenate([np.array(dwell), clock]) * radius / vF
crossing = crossed / rays
survive = np.mean(dwell > tau_D)
assert abs(dwell.mean() / tau_D - 1) < 0.04
assert abs(survive - math.exp(-1)) < 0.05     # short direct paths remain
assert abs(crossing - N2 / N) < 0.05

# Lyapunov exponent from the growth of a small difference between two rays
ray = tuple(a[:4000] for a in state0)
angle = np.arctan2(ray[3], ray[2]) + 1e-11
twin = (ray[0], ray[1], np.cos(angle), np.sin(angle))
elapsed, log_gap = 0.0, {}
for bounce in range(1, 19):
    *ray, dt, _ = next_bounce(*ray)
    *twin, _, _ = next_bounce(*twin)
    if bounce > 8:
        elapsed += dt.mean()
    if bounce in (8, 18):
        gap2 = sum((a - b)**2 for a, b in zip(ray, twin))
        log_gap[bounce] = np.mean(0.5 * np.log(gap2 + 1e-40))
lyap = (log_gap[18] - log_gap[8]) / elapsed * vF / radius
assert lyap * tau_D > 5                       # many e-foldings before escape

# ---------- example results and neglected effects ---------------------------
G0 = 2 * const.e**2 / const.h * 1e6           # microsiemens
dT = -N1 * N2 / N**2
dT_coe = N1 * N2 / (N + 1) - N1 * N2 / N
size = math.sqrt(area)
tau_E = math.log(kF * size) / lyap
f_E = math.exp(-tau_E / tau_D)
f_phi = 1 / (1 + tau_D / tau_phi)
E_F = (const.hbar * kF)**2 / (2 * mass)
mfp = const.hbar * kF * mobility / const.e
spacing = 2 * math.pi * const.hbar**2 / (mass * area)

print("TESTS")
print(f"Partner orbits: direct action difference   {dS_direct:.5e}")
print(f"Partner orbits: from s times u             {dS_su:.5e}")
print(f"Encounter growth rate from actions         {rate_from_action:.4f} per step")
print(f"Growth rate at the fixed point             {rate_fixed_point:.4f} per step")
print(f"Encounter integral/(4 hbar lambda), quad.  {enc_num:.5f}")
print(f"Same, limit of small kappa/lambda          {enc_limit:.5f}")
print(f"   at kappa/lambda = {z_enc}, c^2/hbar = {X_enc:.0f} and up")
print(f"Tests with N1, N2                          {m1}, {m2}")
print(f"COE sampled mean T                         {T_coe:.4f}")
print(f"N1 N2/(N+1)                                {m1*m2/(mt+1):.4f}")
print(f"Kicked cavity, reversible: mean T          {T_rev:.3f}")
print(f"Kicked cavity, not reversible: mean T      {T_brk:.3f}")
print(f"N1 N2/N                                    {m1*m2/mt:.3f}")
print(f"Kicked cavity: difference of mean T        {dT_map:.3f}")
print(f"COE value of this difference               {dT_map_pred:.3f}")
print(f"One-encounter value -N1 N2/N^2             {-m1*m2/mt**2:.3f}")
print(f"Backscattering ratio, reversible           {ratio_rev:.2f}")
print(f"Backscattering ratio, not reversible       {ratio_brk:.2f}")
print(f"Voltage probe N1=N2={side}, N_phi={probe}: delta T   {dT_probe:.3f}")
print(f"Dephasing formula for the same case        {dT_probe_pred:.3f}")
print("GaAs DOT, INPUTS")
print(f"Density {density*1e-4:.1e} cm^-2, mass {mass/const.m_e:.3f} m_e")
print(f"Cap radius {radius*1e9:.0f} nm, channels {N1} + {N2}")
print(f"Temperature {temperature} K, dephasing time {tau_phi*1e12:.0f} ps")
print(f"Mobility {mobility*1e4:.1e} cm2/Vs, spin-orbit length {l_so*1e9:.0f} nm")
print("GaAs DOT, RESULTS")
print(f"Fermi wavelength                           {2*math.pi/kF*1e9:.1f} nm")
print(f"Fermi velocity                             {vF:.3e} m/s")
print(f"Area                                       {area*1e12:.3f} um^2")
print(f"Width of each opening                      {width*1e9:.1f} nm")
print(f"Heisenberg time                            {T_H*1e12:.1f} ps")
print(f"Dwell time T_H/N                           {tau_D*1e12:.1f} ps")
print(f"Dwell time from ray tracing                {dwell.mean()*1e12:.1f} ps")
print(f"Rays left after one dwell time             {survive:.3f}")
print(f"Exponential law for that fraction          {math.exp(-1):.3f}")
print(f"Fraction of rays transmitted               {crossing:.3f}")
print(f"Conductance unit 2e^2/h                    {G0:.3f} uS")
print(f"Diagonal excess of R+T over N1             {N1/N:.3f}")
print(f"Classical conductance                      {G0*N1*N2/N:.2f} uS")
print(f"One-encounter correction to T              {dT:.4f}")
print(f"One-encounter correction to G              {G0*dT:.2f} uS")
print(f"All-order COE correction to G              {G0*dT_coe:.2f} uS")
print("GaAs DOT, NEGLECTED EFFECTS")
print(f"Lyapunov exponent (stadium)                {lyap*1e-12:.3f} per ps")
print(f"Ehrenfest time ln(kF L)/lambda             {tau_E*1e12:.1f} ps")
print(f"Ehrenfest factor on the correction         {f_E:.2f}")
print(f"Dephasing factor on the correction         {f_phi:.2f}")
print(f"Correction to G with both factors          {G0*dT*f_E*f_phi:.1f} uS")
print(f"Mean free path / dot size                  {mfp/size:.1f}")
print(f"Thermal energy / Fermi energy              {const.k*temperature/E_F:.1e}")
print(f"Thermal energy                             {const.k*temperature/const.e*1e6:.2f} ueV")
print(f"Level spacing per spin                     {spacing/const.e*1e6:.2f} ueV")
print(f"(Dot size / spin-orbit length)^2           {(size/l_so)**2:.3f}")
print(f"Field of one flux quantum h/e in the dot   {const.h/const.e/area*1e3:.2f} mT")
print("ALL CHECKS PASSED")
```

It prints:

```
TESTS
Partner orbits: direct action difference   -2.29212e-07
Partner orbits: from s times u             -2.29251e-07
Encounter growth rate from actions         3.0890 per step
Growth rate at the fixed point             3.0890 per step
Encounter integral/(4 hbar lambda), quad.  -0.02705
Same, limit of small kappa/lambda          -0.02736
   at kappa/lambda = 0.02, c^2/hbar = 1000 and up
Tests with N1, N2                          3, 5
COE sampled mean T                         1.6657
N1 N2/(N+1)                                1.6667
Kicked cavity, reversible: mean T          1.668
Kicked cavity, not reversible: mean T      1.868
N1 N2/N                                    1.875
Kicked cavity: difference of mean T        -0.200
COE value of this difference               -0.208
One-encounter value -N1 N2/N^2             -0.234
Backscattering ratio, reversible           2.00
Backscattering ratio, not reversible       1.00
Voltage probe N1=N2=8, N_phi=16: delta T   -0.131
Dephasing formula for the same case        -0.125
GaAs DOT, INPUTS
Density 3.0e+11 cm^-2, mass 0.067 m_e
Cap radius 400 nm, channels 4 + 4
Temperature 0.1 K, dephasing time 1000 ps
Mobility 1.0e+06 cm2/Vs, spin-orbit length 5000 nm
GaAs DOT, RESULTS
Fermi wavelength                           45.8 nm
Fermi velocity                             2.372e+05 m/s
Area                                       1.143 um^2
Width of each opening                      91.5 nm
Heisenberg time                            661.3 ps
Dwell time T_H/N                           82.7 ps
Dwell time from ray tracing                83.8 ps
Rays left after one dwell time             0.350
Exponential law for that fraction          0.368
Fraction of rays transmitted               0.511
Conductance unit 2e^2/h                    77.481 uS
Diagonal excess of R+T over N1             0.500
Classical conductance                      154.96 uS
One-encounter correction to T              -0.2500
One-encounter correction to G              -19.37 uS
All-order COE correction to G              -17.22 uS
GaAs DOT, NEGLECTED EFFECTS
Lyapunov exponent (stadium)                0.237 per ps
Ehrenfest time ln(kF L)/lambda             21.1 ps
Ehrenfest factor on the correction         0.77
Dephasing factor on the correction         0.92
Correction to G with both factors          -13.9 uS
Mean free path / dot size                  8.5
Thermal energy / Fermi energy              8.0e-04
Thermal energy                             8.62 ueV
Level spacing per spin                     6.25 ueV
(Dot size / spin-orbit length)^2           0.046
Field of one flux quantum h/e in the dot   3.62 mT
ALL CHECKS PASSED
```
